# Coupled products of noncommuting spherical tensors and their reordering rule: a program that tests the result

```python
"""Reordering of coupled noncommuting spherical tensors (units: hbar = 1).

Coupled product: [A x B]^k_q = sum <a alpha b beta|k q> A_alpha B_beta.
Results under test:
  [A x B]^k = (-1)^(a+b-k) [B x A]^k + K^k,
      K^k_q = sum <a alpha b beta|k q> (A_alpha B_beta - B_beta A_alpha),
  [J x T]^k = (-1)^(1+b-k) [T x J]^k - sqrt(b(b+1)) delta_kb T^b,
  [L x L]^1 = -L/sqrt(2).
J: angular momentum; T: tensor of rank b; L: orbital angular momentum;
r, p: position and momentum; Q = [L x L]^2.
"""
from functools import lru_cache
import numpy as np
import sympy as sp
from scipy.linalg import block_diag
from sympy.physics.wigner import clebsch_gordan


@lru_cache(maxsize=None)
def cg_exact(a, alpha, b, beta, k, q):
    return clebsch_gordan(a, b, k, alpha, beta, q)


@lru_cache(maxsize=None)
def cg(a, alpha, b, beta, k, q):
    return float(cg_exact(a, alpha, b, beta, k, q))


# ---------- differential operators on an arbitrary function ----------
x, y, z = sp.symbols("x y z", real=True)
f = sp.Function("f")(x, y, z)
coords = (x, y, z)


def position(i):
    return lambda g: coords[i] * g


def momentum(i):
    return lambda g: -sp.I * sp.diff(g, coords[i])


def orbital(i):
    j, k = (i + 1) % 3, (i + 2) % 3
    return lambda g: -sp.I * (coords[j] * sp.diff(g, coords[k])
                              - coords[k] * sp.diff(g, coords[j]))


def spherical(cartesian):
    vx, vy, vz = [cartesian(i) for i in range(3)]
    return {1: lambda g: -(vx(g) + sp.I * vy(g)) / sp.sqrt(2),
            0: vz,
            -1: lambda g: (vx(g) - sp.I * vy(g)) / sp.sqrt(2)}


def couple_on_f(A, B, k, q):
    total = sp.Integer(0)
    for alpha in (-1, 0, 1):
        beta = q - alpha
        if abs(beta) <= 1:
            total += cg_exact(1, alpha, 1, beta, k, q) * A[alpha](B[beta](f))
    return total


def vanishes(expression):
    return sp.simplify(sp.expand(expression)) == 0


r_op, p_op, L_op = spherical(position), spherical(momentum), spherical(orbital)
root2 = sp.sqrt(2)
for q in (-1, 0, 1):
    assert vanishes(couple_on_f(L_op, L_op, 1, q) + L_op[q](f) / root2)
    assert vanishes(couple_on_f(r_op, r_op, 1, q))
    assert vanishes(couple_on_f(p_op, p_op, 1, q))
    assert vanishes(couple_on_f(r_op, p_op, 1, q) - sp.I * L_op[q](f) / root2)
    assert vanishes(couple_on_f(r_op, p_op, 1, q) + couple_on_f(p_op, r_op, 1, q))
    assert vanishes(couple_on_f(L_op, r_op, 1, q) + couple_on_f(r_op, L_op, 1, q)
                    + root2 * r_op[q](f))
for q in range(-2, 3):
    assert vanishes(couple_on_f(r_op, p_op, 2, q) - couple_on_f(p_op, r_op, 2, q))
scalar_shift = sp.simplify(sp.expand(
    couple_on_f(r_op, p_op, 0, 0) - couple_on_f(p_op, r_op, 0, 0)) / f)
assert sp.simplify(scalar_shift + sp.I * sp.sqrt(3)) == 0


# ---------- matrix operators ----------
def ladder_matrices(j):
    """Jz and J+ in the basis m = j, j-1, ..., -j."""
    m = j - np.arange(int(round(2 * j)) + 1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), raising


def spherical_matrices(jz, raising):
    return {1: -raising / np.sqrt(2), 0: jz, -1: raising.T / np.sqrt(2)}


def couple(A, a, B, b, k):
    result = {}
    for q in range(-k, k + 1):
        result[q] = sum(cg(a, s, b, q - s, k, q) * A[s] @ B[q - s]
                        for s in range(-a, a + 1) if abs(q - s) <= b)
    return result


def commutator(M, N):
    return M @ N - N @ M


def coupled_commutator(A, a, B, b, k):
    result = {}
    for q in range(-k, k + 1):
        result[q] = sum(cg(a, s, b, q - s, k, q) * commutator(A[s], B[q - s])
                        for s in range(-a, a + 1) if abs(q - s) <= b)
    return result


def distance(A, B):
    return max(np.abs(A[q] - B[q]).max() for q in A)


def scaled(factor, A):
    return {q: factor * A[q] for q in A}


def added(A, B):
    return {q: A[q] + B[q] for q in A}


# Random tensors connecting the multiplets l = 1, 2, 3.
shells = (1, 2, 3)
basis = [(l, m) for l in shells for m in range(l, -l - 1, -1)]
pieces = [ladder_matrices(l) for l in shells]
Jz = block_diag(*[piece[0] for piece in pieces])
Jplus = block_diag(*[piece[1] for piece in pieces])
J = spherical_matrices(Jz, Jplus)
rng = np.random.default_rng(7)


def random_tensor(rank):
    reduced = {(u, v): rng.normal() for u in shells for v in shells}
    T = {}
    for q in range(-rank, rank + 1):
        T[q] = np.zeros((len(basis), len(basis)))
        for row, (l1, m1) in enumerate(basis):
            for col, (l2, m2) in enumerate(basis):
                if m1 == m2 + q:
                    T[q][row, col] = reduced[l1, l2] * cg(l2, m2, rank, q, l1, m1)
    return T


def is_tensor(T, k):
    for q in range(-k, k + 1):
        if not np.allclose(commutator(Jz, T[q]), q * T[q], atol=1e-10):
            return False
        for step, ladder in ((1, Jplus), (-1, Jplus.T)):
            factor = np.sqrt(k * (k + 1) - q * (q + step))
            target = factor * T[q + step] if abs(q + step) <= k else 0 * T[q]
            if not np.allclose(commutator(ladder, T[q]), target, atol=1e-10):
                return False
    return True


for a, b in ((1, 1), (1, 2), (2, 2)):
    A, B = random_tensor(a), random_tensor(b)
    assert is_tensor(A, a) and is_tensor(B, b)
    for k in range(abs(a - b), a + b + 1):
        AB, BA = couple(A, a, B, b, k), couple(B, b, A, a, k)
        K = coupled_commutator(A, a, B, b, k)
        swapped = scaled((-1) ** (a + b - k), BA)
        assert distance(AB, added(swapped, K)) < 1e-10
        assert distance(AB, swapped) > 1e-3      # the naive rule must fail
        assert is_tensor(K, k)
        if (a + b - k) % 2 == 1 and a == b:
            half = scaled(0.5, coupled_commutator(A, a, A, a, k))
            assert distance(couple(A, a, A, a, k), half) < 1e-10

for b in (1, 2):
    T = random_tensor(b)
    strength = np.sqrt(b * (b + 1))
    for s in (-1, 0, 1):
        for t in range(-b, b + 1):
            target = (strength * cg(b, t, 1, s, b, t + s) * T[t + s]
                      if abs(t + s) <= b else 0 * T[t])
            assert np.allclose(commutator(J[s], T[t]), target, atol=1e-10)
    for k in range(b - 1, b + 2):
        JT, TJ = couple(J, 1, T, b, k), couple(T, b, J, 1, k)
        expected = scaled((-1) ** (1 + b - k), TJ)
        if k == b:
            expected = added(expected, scaled(-strength, T))
            assert distance(JT, TJ) > 1e-3       # orders differ for a general T
        assert distance(JT, expected) < 1e-10

# ---------- worked example: l = 2, m = 1 ----------
l_value, m_value = 2, 1
L = spherical_matrices(*ladder_matrices(l_value))
index = l_value - m_value


def mean(M):
    return M[index, index]


LL1 = couple(L, 1, L, 1, 1)
Q = couple(L, 1, L, 1, 2)
LQ, QL = couple(L, 1, Q, 2, 2), couple(Q, 2, L, 1, 2)
assert distance(LL1, scaled(-1 / np.sqrt(2), L)) < 1e-12
assert distance(LQ, QL) < 1e-10
assert distance(LQ, scaled(-np.sqrt(1.5), Q)) < 1e-10

print("State: l =", l_value, ", m =", m_value)
print(f"<L_+1 L_-1>            = {mean(L[1] @ L[-1]):.6f} hbar^2")
print(f"<L_-1 L_+1>            = {mean(L[-1] @ L[1]):.6f} hbar^2")
print(f"coefficient <1 1 1 -1|1 0> = {cg(1, 1, 1, -1, 1, 0):.6f}")
print(f"coefficient <1 -1 1 1|1 0> = {cg(1, -1, 1, 1, 1, 0):.6f}")
print(f"<[L x L]^1_0>          = {mean(LL1[0]):.6f} hbar^2")
print(f"-m/sqrt(2)             = {-m_value / np.sqrt(2):.6f} hbar^2")
print(f"<Q_0>                  = {mean(Q[0]):.6f} hbar^2")
print(f"<[L x Q]^2_0>          = {mean(LQ[0]):.6f} hbar^3")
print(f"<[Q x L]^2_0>          = {mean(QL[0]):.6f} hbar^3")
print(f"sum of the two orders  = {mean(LQ[0] + QL[0]):.6f} hbar^3")
print(f"-sqrt(6) <Q_0>         = {-np.sqrt(6) * mean(Q[0]):.6f} hbar^3")
print("[r x p]^0 - [p x r]^0  =", scalar_shift, "hbar")

# ---------- weights of the ranks in the product J J ----------
print("Weights w_k of rank k in J J (dimensionless, sum 1):")
for j in (0.5, 1, 2, 10):
    V = spherical_matrices(*ladder_matrices(j))
    X = j * (j + 1)
    weights = []
    for k in (0, 1, 2):
        C = couple(V, 1, V, 1, k)
        total = sum(C[q].T @ C[q] for q in C) / X ** 2
        assert np.allclose(total, total[0, 0] * np.eye(len(total)), atol=1e-10)
        weights.append(total[0, 0])
    assert np.allclose(weights, [1 / 3, 1 / (2 * X), 2 / 3 - 1 / (2 * X)], atol=1e-10)
    w0, w1, w2 = [abs(w) for w in weights]
    print(f"  j = {j:4.1f}: w_0 = {w0:.6f}, w_1 = {w1:.6f}, w_2 = {w2:.6f}")

print("PASS")
```

Printed output:

```
State: l = 2 , m = 1
<L_+1 L_-1>            = -3.000000 hbar^2
<L_-1 L_+1>            = -2.000000 hbar^2
coefficient <1 1 1 -1|1 0> = 0.707107
coefficient <1 -1 1 1|1 0> = -0.707107
<[L x L]^1_0>          = -0.707107 hbar^2
-m/sqrt(2)             = -0.707107 hbar^2
<Q_0>                  = -1.224745 hbar^2
<[L x Q]^2_0>          = 1.500000 hbar^3
<[Q x L]^2_0>          = 1.500000 hbar^3
sum of the two orders  = 3.000000 hbar^3
-sqrt(6) <Q_0>         = 3.000000 hbar^3
[r x p]^0 - [p x r]^0  = -sqrt(3)*I hbar
Weights w_k of rank k in J J (dimensionless, sum 1):
  j =  0.5: w_0 = 0.333333, w_1 = 0.666667, w_2 = 0.000000
  j =  1.0: w_0 = 0.333333, w_1 = 0.250000, w_2 = 0.416667
  j =  2.0: w_0 = 0.333333, w_1 = 0.083333, w_2 = 0.583333
  j = 10.0: w_0 = 0.333333, w_1 = 0.004545, w_2 = 0.662121
PASS
```
